**Numerical tests of the density ripple behind an infinite wall**

For free electrons filling \(z>0\) up to the Fermi wave number \(k_F\), the density relative to its bulk value \(n_0\) is \(1-3(\sin x-x\cos x)/x^3\) with \(x=2k_Fz\), so the leading ripple amplitude is \(3/(4k_F^2z^2)\). The program asserts this form against direct quadrature over the orbitals, and the size of the extrema against a numerical search. It asserts decay exponents of \(-1\), \(-3/2\) and \(-2\) in one, two and three dimensions; the fitted values are \(-0.9999\), \(-1.4998\) and \(-1.9997\). Finite-difference diagonalization tests the image sum for a film and the phase shift at a finite barrier. Further assertions cover the far ripple at a finite barrier, thermal damping, terrace averaging, neutrality, the electrostatic step and the static response at \(2k_F\). For rough aluminium-like parameters, the output gives an amplitude of 0.246% of \(n_0\) at 1 nm. At that depth, a finite barrier whose step stands at the position of the infinite wall multiplies the amplitude by 0.83 and reverses the sign of the ripple. The reversal comes mostly from this placement: if the positive background is held fixed instead, as in a metal, the ripple keeps its sign and the amplitude drops by only about 7%. Thermal smearing of the Fermi edge at 500 K lowers the amplitude by less than 1%.

## Check in Python

```python
# Result under test: free electrons behind an infinite wall at z = 0 have density
#   n(z)/n0 = 1 - J(x),  J(x) = 3 (sin x - x cos x)/x^3,  x = 2 kF z,
# so the leading relative ripple is 3 cos(x)/x^2: amplitude 3/(4 kF^2 z^2).
# kF: Fermi wave number, n0 = kF^3/(3 pi^2): bulk density, both spins.
# Reduced tests use kF = 1 and energies in units of the Fermi energy (E = k^2).
# Also tested: neutrality, film images, finite barrier, temperature, terraces.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn

pi = np.pi

# Rough parameters in the regime of an aluminium film during deposition
density = 180.0          # electrons per nm^3
work_function = 4.0      # eV
temperature = 500.0      # K
terrace_height = 0.23    # nm
film_thickness = 5.0     # nm
depth = 1.0              # nm, depth at which neglected effects are sized

hb2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18       # eV nm^2
e_squared = const.e / (4 * pi * const.epsilon_0) * 1e9          # eV nm
kF = (3 * pi**2 * density)**(1 / 3)
EF = hb2_2m * kF**2
barrier = (EF + work_function) / EF      # barrier height over Fermi energy


def J(x):
    x = np.abs(np.asarray(x, dtype=float))
    safe = np.where(x < 1e-6, 1.0, x)
    return np.where(x < 1e-6, 1.0, 3 * spherical_jn(1, safe) / safe)


# Quadrature over normal wave number k = sin(t), smooth for every edge power
nodes, node_weights = np.polynomial.legendre.leggauss(800)
t = (nodes + 1) * pi / 4
k_nodes = np.sin(t)


def ripple(x, power=1.0, phase=0.0):
    """Relative ripple for a filling weight (1 - k^2)^power."""
    w = np.cos(t)**(2 * power + 1) * node_weights
    return -(np.cos(np.outer(x, k_nodes) + phase) @ w) / w.sum()


# Density from the orbitals against the closed form
for z in (0.3, 1.0, 2.9, 7.0, 20.0):
    orbital_sum = quad(lambda k: 2 * np.sin(k * z)**2 * (1 - k * k)
                       / (2 * pi**2), 0, 1, limit=200)[0]
    assert abs(3 * pi**2 * orbital_sum - (1 - J(2 * z))) < 1e-9
near_wall = 1 + ripple(np.array([0.05]))[0]
assert abs(near_wall / (0.05**2 / 10) - 1) < 1e-3


# Extrema located numerically, with parabolic refinement
def extrema(power):
    grid = np.arange(2.0, 160.0, 0.02)
    y = ripple(grid, power)
    i = 1 + np.flatnonzero((y[1:-1] - y[:-2]) * (y[2:] - y[1:-1]) < 0)
    a, b, c = y[i - 1], y[i], y[i + 1]
    shift = 0.5 * (a - c) / (a - 2 * b + c)
    return grid[i] + 0.02 * shift, b - 0.25 * (a - c) * shift


slopes = []
for power in (0.0, 0.5, 1.0):
    xe, ye = extrema(power)
    far = xe > 60
    slope = np.polyfit(np.log(xe[far]), np.log(np.abs(ye[far])), 1)[0]
    assert abs(slope + power + 1) < 2e-3      # finite-distance correction
    slopes.append(slope)
extremum_formula = 3 / np.sqrt(xe**4 + 3 * xe**2 + 9)
assert np.max(np.abs(np.abs(ye) / extremum_formula - 1)) < 1e-4
first_x, first_height = xe[0], ye[0]


# Hard-wall film: diagonalized Hamiltonian against the sum over images
def film_density(z, length):
    m = np.arange(-2000, 2001)
    z = np.atleast_1d(z)
    return (J(2 * m * length).sum()
            - J(2 * (z[:, None] + m * length)).sum(axis=1))


step, length = 0.02, 40.0
count = 1999
levels, vectors = eigh_tridiagonal(np.full(count, 2 / step**2),
                                   np.full(count - 1, -1 / step**2),
                                   select='v', select_range=(0.0, 1.0))
diagonalized = 3 * pi**2 * (vectors**2 / step) @ (1 - levels) / (2 * pi)
picked = np.arange(24, count, 50)
assert np.max(np.abs(diagonalized[picked]
                     - film_density((picked + 1) * step, length))) < 2e-4

# Finite-step film: phase shifts from diagonalized levels
site = np.arange(1, 3500)
potential = np.where((site < 750) | (site > 2750), barrier, 0.0)
potential[(site == 750) | (site == 2750)] = barrier / 2
soft_levels = eigh_tridiagonal(2 / step**2 + potential,
                               np.full(site.size - 1, -1 / step**2),
                               eigvals_only=True, select='v',
                               select_range=(0.0, 1.0))
soft_k = np.sqrt(soft_levels)
soft_phase = (np.arange(1, soft_k.size + 1) * pi - soft_k * length) / 2
assert np.max(np.abs(soft_phase - np.arcsin(soft_k / np.sqrt(barrier)))) < 3e-3

# Finite step: far ripple from quadrature against its asymptotic law
eta_F = np.arcsin(1 / np.sqrt(barrier))
penetration = 1 / np.sqrt(barrier - 1)        # in units of 1/kF
phase_nodes = 2 * np.arcsin(k_nodes / np.sqrt(barrier))
for start, tolerance in ((50.0, 0.02), (200.0, 0.005)):
    z = np.linspace(start, start + 6, 61)
    envelope = 3 / (4 * (z + penetration)**2)
    error = ripple(2 * z, phase=phase_nodes) - envelope * np.cos(2 * z + 2 * eta_F)
    assert np.max(np.abs(error) / envelope) < tolerance

# Thermal damping of the far ripple at fixed chemical potential
tau = 0.01
k_top = np.sqrt(1 + 40 * tau)
k_th = (nodes + 1) * k_top / 2
filling = tau * np.logaddexp(0, (1 - k_th**2) / tau) * node_weights * k_top / 2
z = np.linspace(55, 65, 101)
thermal = -1.5 * np.cos(2 * np.outer(z, k_th)) @ filling
u = pi * tau * z
envelope = 3 / (4 * z**2) * u / np.sinh(u)
assert np.max(np.abs(thermal - envelope * np.cos(2 * z)) / envelope) < 0.05

# Two equally covered terraces
a = kF * terrace_height
z = np.linspace(200, 206, 61)
mean_phase = 2 * z + a
average = -(J(2 * z) + J(2 * (z + a))) / 2
error = average - 3 * np.cos(a) * np.cos(mean_phase) / mean_phase**2
assert np.max(np.abs(error) * mean_phase**2 / 3) < 0.04


# Neutrality and electrostatic step from oscillatory integrals
def bessel_j1(x):
    return mp.sqrt(mp.pi / (2 * x)) * mp.besselj(1.5, x)


def half_turns(n):
    return (n + 0.5) * mp.pi


missing = float(mp.quadosc(lambda x: 3 * bessel_j1(x) / x, [0, mp.inf],
                           zeros=half_turns)) / 2
moment = float(mp.quadosc(lambda x: 3 * bessel_j1(x), [0, mp.inf],
                          zeros=half_turns)) / 4
assert abs(missing - 3 * pi / 8) < 1e-6
edge = 3 * pi / (8 * kF)
hartree_step = 4 * e_squared * kF / (3 * pi) * (0.75 - 9 * pi**2 / 128)
step_from_charge = 4 * pi * e_squared * density / kF**2 * (moment - missing**2 / 2)
assert abs(hartree_step - step_from_charge) < 1e-4

# Static response at 2 kF, relative to the Fermi-level density of states
response = dblquad(lambda mu, k: 0.5 * k * k / (1 + k * mu),
                   0, 1, -1, 1, epsabs=1e-7)[0]
assert abs(response - 0.5) < 1e-4
states = 1.5 * density / EF
dielectric = 1 + 4 * pi * e_squared / (2 * kF)**2 * states * 0.5

# Sizes of neglected effects at the chosen depth
kT = const.k * temperature / const.e
u_depth = pi * kT * kF * depth / EF
thermal_factor = u_depth / np.sinh(u_depth)
thermal_length = EF / (pi * kT * kF)
soft_length = penetration / kF
soft_ratio = (depth / (depth + soft_length))**2
soft_exact = ripple(np.array([2 * kF * depth]), phase=phase_nodes)[0]
window = np.linspace(0.9, 1.1, 81) * depth
film_change = film_density(kF * window, kF * film_thickness) - (1 - J(2 * kF * window))
film_ratio = np.max(np.abs(film_change) * 4 * kF**2 * window**2 / 3)

print(f"Input density: {density:.0f} nm^-3 = {density * 1e21:.2e} cm^-3")
print(f"Input work function: {work_function:.1f} eV")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input terrace height: {terrace_height:.2f} nm")
print(f"Input film thickness: {film_thickness:.1f} nm")
print(f"Fermi wave number kF: {kF:.3f} nm^-1")
print(f"Fermi energy EF: {EF:.3f} eV")
print(f"Ripple period pi/kF: {pi / kF:.4f} nm")
print(f"First maximum, x = 2 kF z: {first_x:.4f}")
print(f"First maximum, depth: {first_x / (2 * kF):.4f} nm")
print(f"First maximum, relative excess: {100 * first_height:.3f} %")
print("Fitted decay exponents, 1D 2D 3D: "
      + " ".join(f"{s:.4f}" for s in slopes))
for z_nm in (0.5, 1.0, 2.0, 4.0):
    x = 2 * kF * z_nm
    print(f"z = {z_nm:.1f} nm: x = {x:.3f}, exact ripple = {-100 * J(x):.5f} %, "
          f"leading = {300 * np.cos(x) / x**2:.5f} %, "
          f"amplitude = {300 / x**2:.5f} %")
print(f"Amplitude at {depth:.1f} nm: {density * 3 / (2 * kF * depth)**2:.4f} nm^-3")
print(f"Background edge inside wall: {edge:.4f} nm")
print(f"Phase from background edge, 2 kF d: {2 * kF * edge:.4f} rad")
print(f"Finite barrier height EF + W: {EF + work_function:.3f} eV")
print(f"Finite barrier, added distance 1/kappa_F: {soft_length:.4f} nm")
print(f"Finite barrier, phase 2 eta_F: {2 * eta_F:.4f} rad")
print(f"Finite barrier, amplitude factor at 1 nm: {soft_ratio:.4f}")
print(f"Finite barrier, computed ripple at 1 nm: {100 * soft_exact:.5f} %")
print(f"Thermal energy kB T: {kT:.5f} eV")
print(f"Thermal parameter u at 1 nm: {u_depth:.4f}")
print(f"Thermal amplitude factor at 1 nm: {thermal_factor:.5f}")
print(f"Depth where u = 1: {thermal_length:.3f} nm")
print(f"Terrace phase kF h: {a:.4f} rad")
print(f"Terrace amplitude factor at half coverage: {abs(np.cos(a)):.4f}")
print(f"Second film face, largest change / amplitude, 0.9-1.1 nm: {film_ratio:.4f}")
print(f"Neglected electrostatic step: {hartree_step:.4f} eV")
print(f"Electrostatic step / Fermi energy: {hartree_step / EF:.4f}")
print(f"Random-phase dielectric function at 2 kF: {dielectric:.4f}")
print("every check passed")
```

Running it gives:

```
Input density: 180 nm^-3 = 1.80e+23 cm^-3
Input work function: 4.0 eV
Input temperature: 500 K
Input terrace height: 0.23 nm
Input film thickness: 5.0 nm
Fermi wave number kF: 17.468 nm^-1
Fermi energy EF: 11.625 eV
Ripple period pi/kF: 0.1799 nm
First maximum, x = 2 kF z: 5.7635
First maximum, depth: 0.1650 nm
First maximum, relative excess: 8.617 %
Fitted decay exponents, 1D 2D 3D: -0.9999 -1.4998 -1.9997
z = 0.5 nm: x = 17.468, exact ripple = 0.23978 %, leading = 0.18449 %, amplitude = 0.98324 %
z = 1.0 nm: x = 34.935, exact ripple = -0.22591 %, leading = -0.22850 %, amplitude = 0.24581 %
z = 2.0 nm: x = 69.870, exact ripple = 0.04415 %, leading = 0.04475 %, amplitude = 0.06145 %
z = 4.0 nm: x = 139.740, exact ripple = 0.00082 %, leading = 0.00093 %, amplitude = 0.01536 %
Amplitude at 1.0 nm: 0.4425 nm^-3
Background edge inside wall: 0.0674 nm
Phase from background edge, 2 kF d: 2.3562 rad
Finite barrier height EF + W: 15.625 eV
Finite barrier, added distance 1/kappa_F: 0.0976 nm
Finite barrier, phase 2 eta_F: 2.0806 rad
Finite barrier, amplitude factor at 1 nm: 0.8301
Finite barrier, computed ripple at 1 nm: 0.16020 %
Thermal energy kB T: 0.04309 eV
Thermal parameter u at 1 nm: 0.2034
Thermal amplitude factor at 1 nm: 0.99314
Depth where u = 1: 4.917 nm
Terrace phase kF h: 4.0175 rad
Terrace amplitude factor at half coverage: 0.6403
Second film face, largest change / amplitude, 0.9-1.1 nm: 0.0358
Neglected electrostatic step: 0.5983 eV
Electrostatic step / Fermi energy: 0.0515
Random-phase dielectric function at 2 kF: 1.1722
every check passed
```
